# Mean-field moment threshold of a dangling orbital coupled to a metal

If a mean-field calculation of a dangling bond near a metal forces the two spins to be equally occupied, it returns a half-filled orbital without spin, however strong the repulsion between its electrons. That answer is a stationary point of the energy, but above a certain repulsion it is no longer a minimum. To know when it can be trusted, one needs the threshold, including the factor of two hidden in the word "width".

Let the orbital have repulsion \(U>0\) and level \(-U/2\), with energies measured from the Fermi level of a non-interacting metal:
\[
H=\sum_{k\sigma}E_k c^\dagger_{k\sigma}c_{k\sigma}+V\sum_{k\sigma}(c^\dagger_{k\sigma}d_\sigma+d^\dagger_\sigma c_{k\sigma})-\frac U2(n_\uparrow+n_\downarrow)+Un_\uparrow n_\downarrow .
\]
Adding the first electron costs \(-U/2\) and adding the second costs \(+U/2\), so electrons and holes are equivalent. The metal has a constant density \(\rho\) of states per spin between \(-D\) and \(D\), with \(D\) much larger than all other energies. The temperature is zero until stated otherwise.

First take one spin without repulsion and an orbital level \(\varepsilon\). Eliminating the metal amplitudes from the one-electron equations gives the orbital Green function
\[
G(E)=\frac1{E-\varepsilon-\Delta(E)},\qquad \Delta(E)=\sum_k\frac{V^2}{E-E_k+i0}.
\]
The real part of \(\Delta\) is \(\rho V^2\ln|(E+D)/(E-D)|\), which vanishes for \(|E|\ll D\). The imaginary part is \(-\Gamma\), with \(\Gamma=\pi\rho V^2\). The orbital density of states and the occupation are therefore
\[
A(E)=\frac1\pi\frac{\Gamma}{(E-\varepsilon)^2+\Gamma^2},\qquad
n(\varepsilon)=\int_{-\infty}^0A\,dE=\frac12-\frac1\pi\arctan\frac\varepsilon\Gamma .
\]
Thus \(\Gamma\) is the half width at half maximum. The pole at \(\varepsilon-i\Gamma\) makes an amplitude decay as \(e^{-\Gamma t/\hbar}\), and hence an occupation decay at the rate \(2\Gamma/\hbar\).

In collinear unrestricted mean field the state is a Slater determinant with separate orbitals for each spin, and each spin feels the mean occupation of the other:
\[
\varepsilon_\sigma=-\frac U2+U\langle n_{-\sigma}\rangle .
\]
Write \(x=\langle n_\uparrow\rangle-\tfrac12\) and \(y=\langle n_\downarrow\rangle-\tfrac12\). The levels are \(Uy\) for spin up and \(Ux\) for spin down, so
\[
x=-g(y),\qquad y=-g(x),\qquad g(z)=\frac1\pi\arctan\frac{Uz}{\Gamma}.
\]
Half filling need not be imposed. With \(w=-y\), and because \(g\) is odd, these equations read \(x=g(w)\) and \(w=g(x)\). If \(x>w\), the increasing function \(g\) gives \(g(x)>g(w)\), that is \(w>x\), a contradiction; \(x<w\) fails in the same way. Hence \(x=w=-y\), and the total occupation is one. With \(m=\langle n_\uparrow\rangle-\langle n_\downarrow\rangle=2x\), the remaining equation is
\[
\tan\frac{\pi m}{2}=\frac{Um}{2\Gamma}.
\]
For \(m\neq0\), put \(z=\pi m/2\) and divide by \(z\):
\[
\frac{\tan z}{z}=\frac{U}{\pi\Gamma}.
\]
The left side tends to 1 at small \(z\). Its derivative, \((z-\sin z\cos z)/(z^2\cos^2z)\), is positive for \(0<z<\pi/2\) because \(\sin2z<2z\), and it diverges at \(\pi/2\). A polarized solution thus exists if and only if
\[
\boxed{U>\pi\Gamma},
\]
and it is unique apart from the sign of \(m\). In terms of the full width \(2\Gamma\), the threshold is \(\pi/2\) times the width.

It remains to show that the polarized solution has the lower energy. Let \(\Omega(\varepsilon)\) be the ground-state energy of one spin with orbital level \(\varepsilon\), so that \(d\Omega/d\varepsilon=n\). The part belonging to the metal and the coupling is \(T=\Omega-\varepsilon n\). No determinant with the same \(n\) has a smaller \(T\), since otherwise its total energy would lie below \(\Omega\). Differentiation gives
\[
\frac{dT}{dn}=n\frac{d\varepsilon}{dn}-\varepsilon-n\frac{d\varepsilon}{dn}=-\varepsilon=\Gamma\tan\pi x ,
\]
where the last step inverts \(x=-\arctan(\varepsilon/\Gamma)/\pi\). Counted from \(x=0\), this integrates to \(T(x)=-(\Gamma/\pi)\ln\cos\pi x\). The energy of the orbital itself is
\[
-\frac U2(1+x+y)+U\left(\frac12+x\right)\left(\frac12+y\right)=-\frac U4+Uxy .
\]
Since \(xy=\tfrac12(x+y)^2-\tfrac12(x^2+y^2)\), the total obeys
\[
E=T(x)+T(y)+Uxy-\frac U4\ \ge\ \left[T(x)-\frac{Ux^2}2\right]+\left[T(y)-\frac{Uy^2}2\right]-\frac U4 ,
\]
with equality for \(x=-y\). Both brackets are the same even function, so both can be minimized at once by opposite values of \(x\) and \(y\). The global minimum therefore lies on \(x=-y=m/2\), where the energy relative to the unpolarized state is
\[
\Delta E(m)=-\frac{2\Gamma}{\pi}\ln\cos\frac{\pi m}{2}-\frac{Um^2}{4}.
\]
Its slope, \(\Gamma\tan(\pi m/2)-Um/2\), reproduces the self-consistency condition, and its curvature at \(m=0\) is \((\pi\Gamma-U)/2\). For \(U\le\pi\Gamma\), the inequality \(\tan z>z\) makes the slope positive for all \(m>0\), and the minimum is at zero. For \(U>\pi\Gamma\) the origin is a maximum along this line and the minima are at \(\pm m\). The logarithm is the price of disturbing the bond with the metal, and the quadratic term is the repulsion avoided.

These formulas were tested against a metal of 241 discrete levels with \(D=1000\,\Gamma\), solved by diagonalization. Instability sets in when \(U|dn/d\varepsilon|=1\) at \(\varepsilon=0\), which gave \(U/\Gamma=3.141\), against \(\pi=3.142\), or 3.140 with the finite-band correction derived below. Iterating the mean-field equations on the same levels at \(U=1.3\,\pi\Gamma\) gave \(m=0.518\), in agreement with the formula; at \(U=0.8\,\pi\Gamma\) the moment died out.

Just above threshold, \(\tan z/z\approx1+z^2/3\) gives \(z^2\approx3[U/(\pi\Gamma)-1]\), and so
\[
m^2\approx\frac{12}{\pi^2}\left(\frac{U}{\pi\Gamma}-1\right).
\]
One per cent above threshold this gives 0.110, as does the full equation. The moment rises steeply: an excess of one per cent already yields a tenth of a full spin. At strong repulsion, \(\tan(\pi m/2)\approx2/[\pi(1-m)]\), and setting this equal to \(U/(2\Gamma)\) gives \(1-m\approx4\Gamma/(\pi U)\).

The threshold shifts when the assumptions are relaxed. At temperature \(\mathcal T\), let \(f\) be the Fermi function. The slope of the occupation at \(\varepsilon=0\) becomes \(-\int(-f')A\,dE\). The partial-fraction series of \(f\) gives
\[
-f'(E)=2k\mathcal T\sum_{j\ge0}\mathrm{Re}\frac1{(\omega_j+iE)^2},\qquad \omega_j=(2j+1)\pi k\mathcal T .
\]
Each term is analytic in the lower half plane, so averaging it over the Lorentzian replaces \(E\) by \(-i\Gamma\). The threshold condition \(U_c\int(-f')A\,dE=1\) becomes
\[
\frac1{U_c}=2k\mathcal T\sum_{j\ge0}\frac1{(\omega_j+\Gamma)^2}.
\]
For \(k\mathcal T\ll\Gamma\) the sum becomes an integral and returns \(U_c=\pi\Gamma\). For \(\Gamma\ll k\mathcal T\), \(\sum_j(2j+1)^{-2}=\pi^2/8\) gives \(U_c=4k\mathcal T\): a narrow resonance must then overcome thermal smearing instead of its own width.

In a finite band \(\Delta\) depends on energy, so a shift of the orbital level no longer just displaces \(A(E)\), and the slope of the occupation must be found from \(\partial G/\partial\varepsilon=G^2\). At zero temperature and \(\varepsilon=0\),
\[
\frac{dn}{d\varepsilon}=-\frac1\pi\,\mathrm{Im}\int_{-\infty}^0G^2\,dE=-\frac1\pi\int_0^\infty\frac{d\omega}{[\omega+\Gamma(\omega)]^2},\qquad \Gamma(\omega)=\frac{2\Gamma}{\pi}\arctan\frac D\omega .
\]
The second form follows by turning the path of integration onto the positive imaginary axis, \(E=i\omega\), which is allowed because \(G\) is analytic in the upper half plane and \(G^2\) falls off as \(1/E^2\); there \(\Delta(i\omega)=-i\Gamma(\omega)\). For \(\omega\ll D\), \(\Gamma(\omega)\approx\Gamma-2\Gamma\omega/(\pi D)\). With \(U_c|dn/d\varepsilon|=1\),
\[
\frac1{U_c}\approx\frac1\pi\int_0^\infty\frac{d\omega}{[\Gamma+\omega(1-2\Gamma/\pi D)]^2}
\quad\Rightarrow\quad U_c\approx\pi\Gamma\left(1-\frac{2\Gamma}{\pi D}\right)
\]
to first order in \(\Gamma/D\).

If the level is shifted to \(-U/2+\delta\), the solution with equal spins has a mean level \(\bar E=\delta+Ux\), so that \(\delta=\bar E+(U/\pi)\arctan(\bar E/\Gamma)\). Against opposite changes of \(x\) and \(y\), the energy curvature is proportional to \(d^2T/dx^2-U\). Since \(dT/dn=-\varepsilon\), this second derivative is \(-d\varepsilon/dn=\pi(\bar E^2+\Gamma^2)/\Gamma\). The equal-spin state is therefore unstable while
\[
\bar E^2<\frac{U\Gamma}{\pi}-\Gamma^2 .
\]
Inserting the limiting \(\bar E\) into the expression for \(\delta\) gives the largest tolerable misalignment. A count of all solutions for \(U=6\,\Gamma\) and \(60\,\Gamma\) found three at 3% below this limit and one at 3% above it.

The criterion concerns mean field, not a phase transition of the model. The Hamiltonian is unchanged when up and down are exchanged, so its exact thermal average of \(n_\uparrow-n_\downarrow\) is zero. A six-site cluster shows what mean field represents instead. The orbital, with \(U=6\), is coupled by \(V=0.6\) to a five-site chain of unit hopping, with six electrons in all. Mean field gives a moment of 0.957 and an energy of \(-8.605\). The exact ground state is a singlet at \(-8.688\) with no static moment, but its mean squared moment \(\langle(n_\uparrow-n_\downarrow)^2\rangle\) is 0.935. Without repulsion the same quantity would be 0.5, and for a fully formed spin it would be 1. The spin is present; its direction is not fixed.

How long the direction lasts follows from exchange with the metal. Take one electron on the orbital and one in a metal state at the Fermi level. Their singlet can mix with an empty or a doubly occupied orbital, each at a cost \(U/2\) and with matrix element \(\sqrt2V\), which lowers it by \(2\times2V^2/(U/2)=8V^2/U\). The triplet is blocked by the Pauli principle. The exchange constant is thus \(J=8V^2/U\), and the amplitude for a mutual spin flip is \(J/2\). With \(\int f(1-f)\,dE=k\mathcal T\) and \(\rho V^2=\Gamma/\pi\), the golden rule gives
\[
\frac1\tau=\frac{2\pi}{\hbar}\left(\frac{4V^2}{U}\right)^2\rho^2k\mathcal T=\frac{32\,\Gamma^2k\mathcal T}{\pi\hbar U^2},
\]
to leading order in the exchange and for \(k\mathcal T\ll U/2\). Here \(\tau\) is the mean time to one flip; because flips go both ways, the average spin decays in half that time.

As an example, consider a silicon dangling bond at a Si/SiO2 interface, separated from a TiN gate by 0.5 nm of residual oxide. TiN is apt because its Fermi level lies roughly at the middle of the silicon gap, near the symmetric point between the defect's two charge levels. Rough inputs are \(U=0.6\) eV, \(D=3\) eV, and \(\Gamma=0.01\) eV through the oxide or 0.3 eV in direct contact. At fixed \(U\), the dividing half-width is \(U/\pi=0.19\) eV. In contact, \(\pi\Gamma=0.94\) eV exceeds \(U\), as does the finite-band threshold of 0.89 eV, and mean field gives no moment. Through the oxide, \(\pi\Gamma=0.031\) eV, \(U\) is 19 times the threshold, and \(m=0.978\), or 0.978 Bohr magnetons for \(g=2\). The strong-repulsion law gives \(1-m\approx4(0.01)/(0.6\pi)=0.021\), against 0.022 from the full equation. Polarization lowers the mean-field energy by 0.12 eV.

At 300 K, \(k\mathcal T=0.026\) eV exceeds \(\Gamma\), and the threshold rises fourfold to 0.126 eV. The moment hardly changes, because the levels are split from the Fermi energy by almost \(U/2\), far more than \(k\mathcal T\). The finite band lowers the zero-temperature threshold by only 0.2%.

The gate also screens \(U\). For charge at the oxide–silicon interface, a gap \(d\) from the metal, the potential at wave number \(k\) is proportional to \(1/[k(\epsilon_s+\epsilon_o\coth kd)]\), where \(\epsilon_s\) and \(\epsilon_o\) are the permittivities of silicon and oxide. Subtracting this from its value without the gate and integrating over wave vectors gives the reduction
\[
\Delta U=\frac{e^2}{2\pi\epsilon_0}\int_0^\infty\!dk\left[\frac1{\epsilon_s+\epsilon_o}-\frac1{\epsilon_s+\epsilon_o\coth kd}\right]
=\frac{e^2}{4\pi\epsilon_0d}\,\frac{(1-r)[-\ln(1-r)]}{r(\epsilon_s+\epsilon_o)},
\]
with \(r=(\epsilon_s-\epsilon_o)/(\epsilon_s+\epsilon_o)\); the substitution \(q=e^{-2kd}\) turns the integral into \((1-r)/[2d(\epsilon_s+\epsilon_o)]\) times \(\int_0^1dq/(1-rq)\). For permittivities 11.7 and 3.9, \(r=0.5\) and \(\Delta U=0.13\) eV, leaving \(U=0.47\) eV. Continuum electrostatics at half a nanometre is only an estimate.

With this \(U\), the largest misalignment at zero temperature is 0.23 eV. Starting from alignment, an oxide field of \(0.234\ \text{V}/0.5\ \text{nm}=4.7\) MV/cm produces it, below a breakdown field of roughly 10 MV/cm. In this model a gate voltage can therefore remove the moment by charging or emptying the orbital. At 300 K the moment fades more gradually: 0.18 is left at a misalignment of 0.26 eV, so a somewhat larger field is needed. This mean-field figure understates the spin that remains: for \(\Gamma<k\mathcal T\), thermal weights alone leave the orbital singly occupied with a probability of about 0.44 at that misalignment, falling smoothly beyond it. Such fields also bring about \(10^{13}\) charges per square centimetre to the silicon surface, and the model leaves out their exchange with the defect. For a fixed misalignment of 0.1 eV, together with screening and 300 K, the moment is 0.956.

The spin direction is much less durable. The screened \(U\) gives \(\hbar/\tau=1.2\times10^{-4}\) eV and \(\tau\approx6\) ps for an aligned level; keeping the energy dependence of the denominators, away from the charge resonances at \(\pm U/2\), raises the rate by roughly a tenth, and the next order in the exchange, governed by \(\rho J\ln(U/2k\mathcal T)\approx0.12\), raises it by roughly a further quarter. Thermally activated exchange of an electron with the gate empties or doubly fills the orbital at the rate \((4\Gamma/\hbar)f(U/2)\). The orbital then returns to either spin equally often, so half of these events are flips, and they contribute \(2\Gamma f(U/2)=2\times10^{-6}\) eV to \(\hbar/\tau\). A misalignment of 0.1 eV multiplies one of its two equal parts by about \(e^{0.1/0.026}\approx50\), which brings it to \(5\times10^{-5}\) eV. The same misalignment raises the exchange rate by about half, to \(1.8\times10^{-4}\) eV, so the two together give \(\tau\approx3\) ps. Six picoseconds is thus an estimate for the aligned case with \(\Gamma=0.01\) eV.

Set beside a real gate stack, 0.5 nm of oxide is thin, and \(\Gamma\) is the least certain input, since tunnelling falls roughly exponentially with thickness. A simple barrier of 3 to 4 eV, with a tunnelling mass near half the free-electron mass, would reduce the contact value of 0.3 eV to about 1 meV or less, not to 10 meV. The moment would still be close to one, but the spin-exchange rate varies as \(\Gamma^2\) and the thermally activated rate as \(\Gamma\), so that the second gains in weight: it is about a fifth of the first at 1 meV, nearly equal to it at 0.2 meV, and larger below that. With both included, the spin lifetime for an aligned level would grow from picoseconds to hundreds of picoseconds or nanoseconds. The value \(U=0.6\) eV is typical of separations between charge levels and includes lattice relaxation, whereas the purely electronic repulsion is larger. For the values used here, screening, a misalignment of 0.1 eV and temperature together move the moment from 0.978 to 0.956. No single effect accounts for this: temperature alone leaves the moment at 0.978, misalignment alone gives 0.976 and screening alone 0.972. Screening and misalignment together bring the occupied level closer to the Fermi energy and give 0.966 at zero temperature; there thermal smearing matters more, and it lowers the moment to 0.956. In the model, a sufficient gate field removes the moment.

## Values computed for the example and the checks

```
TESTS IN UNITS OF GAMMA
threshold U/Gamma, diagonalized metal: 3.1410
threshold U/Gamma, formula pi: 3.1416
self-consistent m at U = 0.8 pi Gamma: 0.0000
self-consistent m at U = 1.3 pi Gamma: 0.5183
formula m at U = 1.3 pi Gamma: 0.5177
m at U = 1.01 pi Gamma, solved: 0.1096
m at U = 1.01 pi Gamma, square-root law: 0.1103
SIX-SITE CLUSTER (chain hopping = 1)
cluster U: 6.0, orbital coupling V: 0.6
mean-field moment: 0.9566
exact static moment: 0.0000
exact mean squared moment: 0.9349
mean-field energy: -8.6050
exact energy: -8.6877
exact singlet-triplet gap: 0.1628
EXAMPLE: INPUTS
repulsion U: 0.60 eV
Gamma through oxide: 0.010 eV
Gamma in direct contact: 0.30 eV
metal half-band D: 3.0 eV
oxide gap: 0.50 nm
relative permittivity, oxide: 3.9, silicon: 11.7
temperature: 300 K, kT: 0.02585 eV
level misalignment: 0.10 eV
EXAMPLE: ZERO-TEMPERATURE MEAN FIELD
dividing half-width U/pi: 0.1910 eV
pi Gamma through oxide: 0.03142 eV
pi Gamma in contact: 0.9425 eV
U/(pi Gamma) through oxide: 19.10
U/(pi Gamma) in contact: 0.637
moment through oxide: 0.9783 Bohr magnetons
moment in contact: 0.0000 Bohr magnetons
1 - m through oxide, solved: 0.0217
1 - m through oxide, 4 Gamma/(pi U): 0.0212
energy change on polarizing: -0.1220 eV
EXAMPLE: NEGLECTED EFFECTS, THROUGH OXIDE
threshold U at 300 K: 0.1258 eV
4 kT: 0.1034 eV
moment at 300 K: 0.9776 Bohr magnetons
threshold U with finite band: 0.03135 eV
relative threshold shift by finite band: -0.211 %
image-charge reduction of U: 0.1280 eV
screened U: 0.4720 eV
moment with screened U, 0 K: 0.9723 Bohr magnetons
critical misalignment, screened U, 0 K: 0.2343 eV
oxide field giving that misalignment: 4.69 MV/cm
moment, 300 K + screened U + misaligned: 0.9558 Bohr magnetons
spin-flip rate times hbar: 1.182e-04 eV
spin lifetime: 5.57 ps
flip rate, full denominators / simple: 1.088
activated charge-exchange rate times hbar: 4.336e-06 eV
```
